# Subtracting inverse mobilities underestimates the remote-limited mobility

**Q.** I have two transistors with the same gate stack. One has fixed charges at the interface between the SiO$_2$ interlayer and the high-k dielectric, and the other has none. Scattering rates add, so I calculate

$$\frac1{\mu_x}=\frac1{\mu_{\rm tot}}-\frac1{\mu_{\rm ref}}$$

and call $\mu_x$ the mobility limited by the remote charges. The reference has removed everything else.

**A.** Rates add at each electron energy. A mobility is an average of times over energy, and the inverse of an average does not inherit that addition. Take two equally weighted groups of electrons. Let the reference rates be 1 and 1, and the remote rates 1 and 3, in any unit.

- Remote scattering alone: mean time $\frac12(1+\frac13)=0.667$.
- Both together: rates 2 and 4, mean time $\frac12(\frac12+\frac14)=0.375$.
- Subtraction: $1/0.375-1/1=1.667$, which is a time of 0.600.

You would report 0.600 where the remote scatterer alone gives 0.667.

**Q.** Which average applies to a real channel?

**A.** Take one parabolic two-dimensional subband with isotropic mass $m$, and elastic scattering that depends on the angle $\theta$ between initial and final wavevectors. A weak field $F$ along $x$ changes the equilibrium occupation $f$ by $f_1$, which varies as the cosine of the direction of motion. Scattering out minus scattering in then multiplies $f_1$ by a relaxation rate in which each event counts as $1-\cos\theta$; the sine part cancels by symmetry. Call this rate $1/\tau(E)$. For charge $-e$ the steady state is

$$-\frac{eF}{\hbar}\frac{\partial f}{\partial k_x}=-\frac{f_1}{\tau}
\quad\Rightarrow\quad f_1=eF\tau v_x\frac{df}{dE},$$

because $\partial E/\partial k_x=\hbar v_x$. The drift velocity is $\sum v_xf_1/\sum f$. Averaged over direction, $v_x^2=v^2/2=E/m$, and the density of states is constant, so

$$\mu=\frac em\,\frac{\int\tau E(-df/dE)\,dE}{\int f\,dE}
=\frac em\langle\tau\rangle .$$

Integration by parts gives $\int f\,dE=\int E(-df/dE)\,dE$. The weight in $\langle\cdot\rangle$ is therefore $E(-df/dE)$, normalized to one.

Let $r_0(E)$ be the reference rate and $r(E)$ the remote rate, and define $H(r)=1/\langle1/r\rangle$. Each inverse mobility is $(m/e)H$, with $H(r_0)$ for the reference, $H(r)$ for the remote source alone and $H(r_0+r)$ for both.

**Q.** Your two groups gave too small a value. Could other energy dependences give too large a one?

**A.** Not if the two devices share the weight and $r_0$. Take any function $\psi(E)$ with $\langle\psi\rangle=1$. The Cauchy–Schwarz inequality gives

$$1=\left\langle\sqrt r\,\psi\cdot\frac1{\sqrt r}\right\rangle^2
\le\langle r\psi^2\rangle\left\langle\frac1r\right\rangle
\quad\Rightarrow\quad \langle r\psi^2\rangle\ge H(r).$$

Equality holds for $\psi_r=H(r)/r$, which is the current share at each energy relative to the weight. Let $\psi_t$ and $\psi_0$ be the corresponding functions for the total and reference rates. Then

$$H(r_0+r)=\langle r_0\psi_t^2\rangle+\langle r\psi_t^2\rangle
\ge H(r_0)+H(r).$$

Subtracting $H(r_0)$ gives $1/\mu_x\ge1/\mu_r$, where $\mu_r$ is the true remote-limited mobility. Hence $\mu_x\le\mu_r$.

The excess can be written out. Since $r\psi_r=H(r)$ is constant in energy,

$$\langle r(\psi_t-\psi_r)^2\rangle
=\langle r\psi_t^2\rangle-2H(r)\langle\psi_t\rangle+H(r)\langle\psi_r\rangle
=\langle r\psi_t^2\rangle-H(r).$$

The same holds for $r_0$, and adding the two gives

$$H(r_0+r)-H(r_0)-H(r)
=\langle r_0(\psi_t-\psi_0)^2\rangle+\langle r(\psi_t-\psi_r)^2\rangle .$$

Each mechanism alone would distribute the current over energy in its own way. Together they must share one distribution, and the excess is the cost of that compromise. It vanishes only if all three distributions agree, which means $r\propto r_0$ wherever the weight is nonzero.

**Q.** My remote charges reduce the mobility by less than ten percent. Surely a small perturbation can be subtracted safely?

**A.** The relative error is largest there. Multiply the remote rate by a strength $s$ and write $h(s)=H(r_0+sr)$. For each fixed $\psi$, $\langle(r_0+sr)\psi^2\rangle$ is a straight line in $s$. The minimum of straight lines is concave, so $[h(s)-h(0)]/s$ cannot increase with $s$. Therefore

$$\frac{\mu_x}{\mu_r}=\frac{sH(r)}{h(s)-h(0)}$$

cannot decrease as the source gets stronger. The weak limit needs the initial slope. Differentiating $h=1/\langle1/(r_0+sr)\rangle$ at $s=0$ gives $h'(0)=\langle r/r_0^2\rangle/\langle1/r_0\rangle^2$, so

$$\frac{\mu_x}{\mu_r}\to\frac{H(r)\langle1/r_0\rangle^2}{\langle r/r_0^2\rangle}
=\frac1{\langle r\rangle\langle1/r\rangle}\quad(r_0\ \text{constant}).$$

For constant $r_0$, a weak source thus makes the subtraction report the mean rate, to which strongly scattered electrons contribute most. The true $\mu_r$ contains the mean time, to which weakly scattered electrons contribute most.

For a strong source, use $\psi_r$ as a trial function: $h(s)\le\langle r_0\psi_r^2\rangle+sH(r)$. Together with $h(s)-h(0)\ge sH(r)$, this forces the ratio to one as $s\to\infty$, provided $\langle r_0\psi_r^2\rangle$ is finite.

**Q.** How large is the error for a plausible device?

**A.** Take a 3 nm silicon film on buried oxide at 300 K, with $3\times10^{12}$ electrons per cm$^2$ in the lowest subband. This subband has two valleys with in-plane mass 0.19 of the free-electron mass. The permittivities are 11.7 for silicon and 3.9 for SiO$_2$. Above it are 1 nm of SiO$_2$, 2 nm of a dielectric with permittivity 20, and a metal gate. The remote charges sit at the SiO$_2$/high-k interface with density $N=2\times10^{13}$ cm$^{-2}$. I give the reference a constant rate and a mobility of 400 cm$^2$/Vs. The devices are compared at equal electron density, not equal gate voltage.

The golden rule for randomly placed charges is

$$r=\frac{2\pi N}{\hbar}\int\frac{d^2k'}{(2\pi)^2}V(q)^2(1-\cos\theta)\,\delta(E'-E).$$

With $d^2k'=(m/\hbar^2)\,dE'd\theta$ and the symmetry between $\theta$ and $-\theta$,

$$r=\frac{Nm}{\pi\hbar^3}\int_0^\pi V(q)^2(1-\cos\theta)\,d\theta,
\qquad q=2k\sin\frac\theta2 .$$

**Q.** And $V(q)$, with all those layers and the electrons' own screening?

**A.** Work upwards from the buried oxide. In each layer the electron's potential energy $U$ obeys $U''=q^2U$. Describe everything below a plane by an effective permittivity $Y=\varepsilon U'/(qU)$; for the thick buried oxide, $Y=3.9$. In a layer of thickness $a$ and permittivity $\varepsilon$,

$$U(x)=U(0)\left[\cosh qx+\frac Y\varepsilon\sinh qx\right],\qquad
Y(a)=\varepsilon\,\frac{Y+\varepsilon\tanh qa}{\varepsilon+Y\tanh qa}.$$

The second formula is $\varepsilon U'/(qU)$ at $x=a$. Downwards, the potential falls by the inverse of the bracket at $x=a$.

I place the electrons in a sheet at mid-film. A slowly varying $U$ changes their density by $-\Pi U$, where $\Pi$ is the derivative of density with respect to chemical potential. This adds $e^2\Pi/(\varepsilon_0q)$ to $Y$ at the sheet. For density of states $D$, $\Pi=D\int(-df/dE)\,dE=Df(0)$, here $8.2\times10^{13}$ eV$^{-1}$cm$^{-2}$.

Above the charge plane, $U$ must vanish at the metal, so that side contributes $Y_g=20\coth(qt)$ with $t=2$ nm. One charge then gives $U=e^2/[\varepsilon_0q(Y+Y_g)]$ at its own plane. Multiplying by the falls through the SiO$_2$ and the upper half of the film gives $V(q)$; its sign does not matter in $V^2$. At $q=0.5$ nm$^{-1}$ this yields 0.0888 eV nm$^2$, and a direct grid solution of Poisson's equation gives the same value.

The resulting remote rate falls from $1.2\times10^{13}$ s$^{-1}$ at 10 meV to $3.8\times10^{11}$ s$^{-1}$ at 120 meV, a factor of about 32. The reference rate stays at $2.3\times10^{13}$ s$^{-1}$.

**Q.** So what would I measure, and what would I conclude?

**A.** In this model the total mobility is 365.7 cm$^2$/Vs, and your subtraction reads

$$\frac1{365.7}-\frac1{400}\approx2.34\times10^{-4}\ \frac{\rm Vs}{\rm cm^2}
\quad\Rightarrow\quad\mu_x\approx4.3\times10^3\ {\rm cm^2/Vs}.$$

The remote charges alone give $\mu_r\approx1.0\times10^4$ cm$^2$/Vs, so the subtraction returns 43% of the true value. Since $\mu_r\propto1/N$ at fixed screening, matching a correct calculation of $\mu_r$ to your $\mu_x$ would make you infer $4.7\times10^{13}$ charges per cm$^2$ instead of $2\times10^{13}$.

The dependence on source strength is as derived:

| $N$ (cm$^{-2}$) | $\mu_{\rm tot}$ (cm$^2$/Vs) | $\mu_x/\mu_r$ |
|---|---|---|
| $1\times10^{12}$ | 397.9 | 0.38 |
| $2\times10^{13}$ | 365.7 | 0.43 |
| $1\times10^{14}$ | 290.1 | 0.53 |

The weak limit is 0.3755. The strong limit needs $\mu_r$ far below the reference mobility. In the last row it is still about 2000 cm$^2$/Vs, and even a source with $\mu_r=400$ cm$^2$/Vs, formally $N\approx5\times10^{14}$ cm$^{-2}$, would give a ratio of only 0.70. These strong cases show the trend of the formula, not a real device. At $10^{14}$ cm$^{-2}$ the charges are 1 nm apart and the rms potential in the channel is about 23 meV, close to $k_BT$. There $\hbar r\approx39$ meV at 10 meV, and charges of one sign would shift the gate voltage by about 1.8 V. The golden rule with linear screening is no longer reliable there.

**Q.** Would cooling the device help?

**A.** It would shrink this particular error as the gas becomes strongly degenerate. The weight then narrows around the Fermi energy, and if the rates vary little across it, each average is a value at one energy, where rates do add. With the 300 K rates held fixed and only the electron distribution taken at 10 K, the ratio becomes 0.99. At 77 K it is still only 0.78, or 0.87 if wavevector-dependent screening is recomputed at 77 K, so liquid nitrogen reduces the error here but does not remove it. The cold mobility does not, however, tell you the room-temperature one.

**Q.** Remote phonons exchange energy with the electrons. Does the argument fail for them?

**A.** The single elastic rate fails, but the inequality survives for weak fields and phonons kept in equilibrium. Write $f_1=f(1-f)\phi/k_BT$. Detailed balance makes the equilibrium transition rate $W_{kk'}$ symmetric, and the linearized collisions define the quadratic form $\frac12\sum W_{kk'}(\phi_k-\phi_{k'})^2\ge0$.

Put $\phi\propto v_x\tau(E)$ on an energy grid with weights $w_i$. The form becomes a symmetric matrix $C$, positive if every such disturbance relaxes. The Boltzmann equation is $C\tau=w$, with $\mu=(e/m)\,w^T\tau$. For any $\psi$ with $w^T\psi=1$,

$$1=(\tau^TC\psi)^2\le(\tau^TC\tau)(\psi^TC\psi)=(w^T\tau)(\psi^TC\psi).$$

So $m^{-1}e/\mu$ is again a minimum of a quadratic form. Matrices of independent mechanisms add, and the earlier proof carries over.

As a second case I took a 20 meV remote phonon with squared coupling proportional to $e^{-2qd}/q$, $d=2.5$ nm, its strength set to give 1000 cm$^2$/Vs alone. With the same constant-rate reference, subtraction gives about 910 cm$^2$/Vs. The sign is the same, and the error in this case is 9% of the true value. The size depends on the case. At the same 1000 cm$^2$/Vs a 12 meV phonon gives a ratio of 0.82, a 60 meV phonon 0.66 and the remote charges 0.60, while the 20 meV phonon weakened to $10^4$ cm$^2$/Vs gives 0.83.

**Q.** Then may I at least quote $\mu_x$ as a lower bound?

**A.** Yes, if the control really has the same $r_0$. A control with a lower rate only pushes $\mu_x$ further down, so the bound still holds, but one with a higher rate can break it. Here a control whose rate is 5.4% too high hides the error completely. At 10% too high its mobility is $400/1.1\approx364$ cm$^2$/Vs, below that of the charged device, and the subtracted mobility turns negative.

The shared $r_0$ is the assumption I would distrust first in real thin-body transistors, where two wafers can differ in film thickness, roughness or interlayer. My layer thicknesses are rough values for such devices, and $2\times10^{13}$ cm$^{-2}$ is high for a good gate stack. At $10^{12}$ cm$^{-2}$ the modelled mobility loss is only 0.5%, so a small mismatch would swamp it.

The constant reference rate is also a simplification. I combined it with a second mechanism, each giving the same mobility alone, and rescaled the sum to 400 cm$^2$/Vs. Unscreened roughness with a Gaussian spectrum and a 1.5 nm correlation length moves the ratio from 0.43 to 0.525, while the same roughness screened like the charges moves it to 0.38, and isotropic 60 meV phonons move it to 0.25. Wavevector-dependent screening lowers $\mu_r$ to about 7800 cm$^2$/Vs and gives a ratio of 0.45. Spreading the electrons over the lowest infinite-well state of the film instead of a mid-film sheet weakens the screening: $\mu_r$ falls to about 6800 cm$^2$/Vs with ratio 0.46, or to about 5600 cm$^2$/Vs with ratio 0.48 when the screening also depends on wavevector. Thus the size of the error, a factor of about two to four in these variants, belongs to the model, while the sign follows from the shared $r_0$ and weight. All these numbers also assume electrons with well-defined energies between collisions. Here $\hbar r_0\approx15$ meV is not small beside $k_BT\approx26$ meV, so the rates of the slowest electrons are only rough. The error depends on both ends of the distribution: electrons below 30 meV supply about 60% of $\langle r\rangle$, and those above 60 meV about 80% of $\langle1/r\rangle$. Holding $r$ constant below 16 meV moves the ratio from 0.43 to 0.46.

**Q.** What should I do with my two mobilities instead?

**A.** Model $r_0(E)$ so that it reproduces the reference, calculate the shape of $r(E)$, and adjust its strength $s$ until $(e/m)\langle1/(r_0+sr)\rangle$ equals the measured total. That average falls steadily with $s$, so at most one strength fits. Then calculate $\mu_r$ from $sr$ alone. The answer depends on the assumed energy dependences, which two mobility values cannot supply, so repeat the fit with other plausible forms of $r_0$. Vary its size too, by the mismatch you expect between the two wafers, and quote the whole spread. In the example, a control rate 3% too high lowers the fitted charge density from $2\times10^{13}$ to $1.3\times10^{13}$ cm$^{-2}$, and one 3% too low raises it to $2.7\times10^{13}$ cm$^{-2}$.

## Calculated quantities

```
toy: rates reference [1. 1.], remote [1. 3.], equal weights
toy: mean time total 0.3750, remote true 0.6667, subtracted 0.6000
temperature 300 K, kT 25.85 meV
in-plane mass 0.19 m_e, normal mass 0.916 m_e, valleys 2
film 3.0 nm, SiO2 1.0 nm, high-k 2.0 nm
permittivities Si 11.7, SiO2 3.9, high-k 20.0
electron density 3.00e+12 /cm2
remote charge density 2.00e+13 /cm2
chemical potential above subband edge 1.92 meV
occupation at subband edge 0.519
dn/d(chemical potential) 8.232e+13 /(eV cm2)
V at q=0.2 /nm: formula 0.18011, Poisson grid 0.18011 eV nm2
V at q=0.5 /nm: formula 0.08879, Poisson grid 0.08879 eV nm2
V at q=1.2 /nm: formula 0.01049, Poisson grid 0.01049 eV nm2
remote rate at 10 meV: 1.195e+13 /s
remote rate at 30 meV: 3.395e+12 /s
remote rate at 60 meV: 1.164e+12 /s
remote rate at 120 meV: 3.762e+11 /s
reference rate, all energies: 2.314e+13 /s
reference mobility 400.0 cm2/Vs
total mobility 365.7 cm2/Vs (plane mesh 365.7)
true remote-limited mobility 9983.6 cm2/Vs
subtracted remote mobility 4259.3 cm2/Vs
subtracted/true 0.4266
charge density inferred from subtraction 4.688e+13 /cm2
Matthiessen estimate of total mobility 384.6 cm2/Vs
N=1.0e+12 /cm2: total 397.9, true 199673, subtracted 75638 cm2/Vs, ratio 0.3788
N=5.0e+12 /cm2: total 390.0, true 39935, subtracted 15616 cm2/Vs, ratio 0.3910
N=2.0e+13 /cm2: total 365.7, true 9984, subtracted 4259 cm2/Vs, ratio 0.4266
N=1.0e+14 /cm2: total 290.1, true 1997, subtracted 1055 cm2/Vs, ratio 0.5286
weak-source limit of ratio 0.3755
ratio with same rates, 10 K distribution 0.9924
control rate excess that hides the error 5.38 %
subtracted, control rate 10 % too high -65702.5 cm2/Vs
remote phonon 20 meV: true 1000.0, total 277.63, subtracted 907.5 cm2/Vs
ratio, half of 1/mu_ref from roughness (corr. length 1.5 nm) 0.5250
ratio, half of 1/mu_ref from 60 meV phonons 0.2517
q-dependent screening: true 7848.1 cm2/Vs, ratio 0.4528
thermal wavevector 0.359 /nm
film-thickness factor on bare V there 1.0191
subband gaps 137 and 174 meV, upper share 1.48 %
current-weighted mean energy 61.9 meV
mass rise 2*alpha*E, alpha 0.5 /eV: 6.2 %
Born s-wave phase at thermal wavevector 0.134 rad
```
